# Fitting aged intermetallic thickness with an explicit as-reflowed layer: a numerical check

```python
"""
Result under test: a layer that grows by diffusion through itself obeys
    h^2 = h0^2 + K t,  or  h = h0 (1 + t/tau)^n with n = 1/2, tau = h0^2/K.
A straight-line fit of ln h against ln t then gives a slope below 1/2,
while fitting ln h against ln(1 + t/tau), with tau searched, recovers n.
h: total thickness (um); h0: as-reflowed thickness (um); t: ageing time (h);
K: parabolic constant (um^2/h); tau: time for h^2 to double (h).
Scatter is normal in ln h with standard deviation sigma.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, curve_fit, minimize_scalar
from scipy.special import erf

h0, K, sigma = 2.0, 0.02, 0.02
times = np.array([0., 25., 50., 100., 200., 400., 700., 1000.])
tau = h0**2 / K
aged = times > 0


def thickness(t, initial=h0, rate=K):
    return np.sqrt(initial**2 + rate * t)


def loglog_slope(t, h):
    return np.polyfit(np.log(t), np.log(h), 1)[0]


LOG_TAU_GRID = np.linspace(0.0, np.log(1e5), 80)


def fit_layer(t, h, fixed_n=None):
    """Return h0, tau, n, and sum of squared log residuals."""
    y = np.log(h)
    yc = y - y.mean()

    def evaluate(log_tau):
        x = np.log1p(t / np.exp(log_tau))
        xc = x - x.mean()
        n = (xc @ yc) / (xc @ xc) if fixed_n is None else fixed_n
        r = yc - n * xc
        return r @ r, n, y.mean() - n * x.mean()

    x = np.log1p(t[None, :] / np.exp(LOG_TAU_GRID)[:, None])
    xc = x - x.mean(axis=1, keepdims=True)
    if fixed_n is None:
        slopes = (xc @ yc) / np.sum(xc**2, axis=1)
    else:
        slopes = np.full(len(LOG_TAU_GRID), fixed_n)
    errors = np.sum((yc - slopes[:, None] * xc)**2, axis=1)
    i = int(np.clip(np.argmin(errors), 1, len(errors) - 2))
    best = minimize_scalar(lambda q: evaluate(q)[0], method="bounded",
                           bounds=(LOG_TAU_GRID[i-1], LOG_TAU_GRID[i+1]),
                           options={"xatol": 1e-8})
    error, n, log_h0 = evaluate(best.x)
    return np.exp(log_h0), np.exp(best.x), n, error


def covariance(t, tau_value, n, free_n=True):
    """Covariance in order ln h0, ln tau, and n if free."""
    columns = [np.ones_like(t), -n * t / (t + tau_value)]
    if free_n:
        columns.append(np.log1p(t / tau_value))
    J = np.column_stack(columns)
    return sigma**2 * np.linalg.inv(J.T @ J)


# Growth law from the moving-boundary diffusion problem, in units D = h0 = 1.
def similarity_ratio(eps):
    """Exact K divided by its quasi-steady value 2 eps D."""
    lam = brentq(lambda z: np.sqrt(np.pi)*z*np.exp(z*z)*erf(z) - eps,
                 1e-8, 2.0)
    return 4 * lam**2 / (2 * eps)


eps_test = 0.05
xi = np.linspace(0, 1, 41)
dx = xi[1]


def moving_boundary(_, state):
    u = np.concatenate(([1.0], state[:-1], [0.0]))
    h = state[-1]
    front_gradient = (3*u[-1] - 4*u[-2] + u[-3]) / (2*dx)
    speed = -eps_test * front_gradient / h
    du = ((u[2:] - 2*u[1:-1] + u[:-2]) / (dx*h)**2
          + xi[1:-1] * speed/h * (u[2:] - u[:-2]) / (2*dx))
    return np.append(du, speed)


pde_times = np.linspace(0, 50, 11)
pde = solve_ivp(moving_boundary, (0, 50), np.append(1 - xi[1:-1], 1.0),
                method="BDF", t_eval=pde_times, rtol=1e-7, atol=1e-9)
assert pde.success
pde_prediction = 1 + 2*eps_test*similarity_ratio(eps_test)*pde_times
pde_error = np.max(np.abs(pde.y[-1]**2 / pde_prediction - 1))
assert pde_error < 1e-3

# Local exponents from finite differences against their formulas.
def numerical_exponent(t, subtract=0.0):
    d = 1e-4
    return (np.log(thickness(t*np.exp(d)) - subtract)
            - np.log(thickness(t*np.exp(-d)) - subtract)) / (2*d)


t_aged, h_true = times[aged], thickness(times)
h_aged = h_true[aged]
local = 0.5 * t_aged / (t_aged + tau)
assert np.allclose(numerical_exponent(t_aged), local, atol=1e-7)
assert np.allclose(numerical_exponent(t_aged, h0),
                   (h_aged + h0) / (2*h_aged), atol=1e-7)

# The regression slope as a positive weighted mean of local exponents.
slope_total = loglog_slope(t_aged, h_aged)
slope_subtracted = loglog_slope(t_aged, h_aged - h0)
x = np.log(t_aged)
deviation = x - x.mean()
Sxx = deviation @ deviation
weights = np.array([deviation[j+1:].sum()/Sxx for j in range(len(x)-1)])
weighted_mean = sum(
    weights[j] * quad(lambda z: 0.5*np.exp(z)/(np.exp(z)+tau),
                      x[j], x[j+1])[0] for j in range(len(x)-1))
assert np.all(weights > 0)
assert abs(weights @ np.diff(x) - 1) < 1e-12
assert abs(weighted_mean - slope_total) < 1e-9

rng = np.random.default_rng(7)
for _ in range(200):
    t_random = np.exp(rng.uniform(np.log(10), np.log(5000), 6))
    initial, rate = rng.uniform(0.5, 5), rng.uniform(0.001, 0.1)
    h_random = thickness(t_random, initial, rate)
    assert loglog_slope(t_random, h_random) < 0.5
    assert loglog_slope(t_random, h_random - initial) > 0.5
assert abs(loglog_slope(t_aged, thickness(t_aged, 0.0)) - 0.5) < 1e-10

# Noise-free recovery and the additive square-root alternative.
clean = fit_layer(times, h_true)
assert np.allclose(clean[:3], [h0, tau, 0.5], rtol=1e-4)
additive_slope, additive_h0 = np.polyfit(np.sqrt(times), h_true, 1)
K_additive = additive_slope**2
assert K_additive < 0.6 * K

# One noisy synthetic experiment.
data = h_true * np.exp(sigma * rng.standard_normal(len(times)))
free = fit_layer(times, data)
fixed = fit_layer(times, data, 0.5)
K_fit = fixed[0]**2 / fixed[1]
cov_free = covariance(times, free[1], free[2])
cov_fixed = covariance(times, fixed[1], 0.5, False)
gradient = np.array([2.0, -1.0])
K_sd = K_fit * np.sqrt(gradient @ cov_fixed @ gradient)
n_sd = np.sqrt(cov_free[2, 2])


def log_model(t, log_h0, log_tau, n):
    return log_h0 + n*np.log1p(t/np.exp(log_tau))


reference, reference_cov = curve_fit(
    log_model, times, np.log(data), p0=[np.log(h0), np.log(tau), 0.5],
    sigma=np.full(len(times), sigma), absolute_sigma=True,
    ftol=1e-12, xtol=1e-12, maxfev=10000)
assert abs(reference[2] - free[2]) < 1e-3
assert abs(np.sqrt(reference_cov[2, 2]) / n_sd - 1) < 0.02
line = np.polyfit(x, np.log(data[aged]), 1)
line_residual = np.log(data[aged]) - np.polyval(line, x)
line_error = line_residual @ line_residual
line_sd = np.sqrt(line_error / (len(x)-2) / Sxx)
log_data = np.log(data[aged])
R2 = 1 - line_error / np.sum((log_data - log_data.mean())**2)
assert line_error/sigma**2 > 30 and free[3]/sigma**2 < 20

# Repeated experiments test bias and the quoted uncertainties.
trials = 1000
mc_line, mc_n, mc_K = np.empty((3, trials))
for j in range(trials):
    sample = h_true * np.exp(sigma*rng.standard_normal(len(times)))
    mc_line[j] = loglog_slope(t_aged, sample[aged])
    mc_n[j] = fit_layer(times, sample)[2]
    result = fit_layer(times, sample, 0.5)
    mc_K[j] = result[0]**2 / result[1]
n_sd_theory = np.sqrt(covariance(times, tau, 0.5)[2, 2])
true_cov = covariance(times, tau, 0.5, False)
logK_sd_theory = np.sqrt(gradient @ true_cov @ gradient)
n_halfwidth = np.diff(np.percentile(mc_n, [15.865, 84.135]))[0] / 2
assert mc_line.max() < 0.5
assert abs(mc_line.mean() - slope_total) < 0.001
assert abs(np.median(mc_n) - 0.5) < 0.015
assert abs(n_halfwidth/n_sd_theory - 1) < 0.15
assert abs(np.std(np.log(mc_K))/logK_sd_theory - 1) < 0.15

# Ageing times needed for the local exponent to approach one half.
t45, t49 = [brentq(lambda t: numerical_exponent(t)-s, 1, 1e6)
            for s in (0.45, 0.49)]
assert np.allclose([t45/tau, t49/tau], [9, 49], rtol=1e-4)

# Neglected effects: assumed sizes are rough and illustrative.
reaction_length, spread, grain_ratio = 0.1, 1.0, 2.0


def grow(rate_function):
    result = solve_ivp(lambda t, h: rate_function(t, h), (0, times[-1]),
                       [h0], t_eval=times, rtol=1e-9, atol=1e-11)
    assert result.success
    return result.y[0]


h_reaction = grow(lambda t, h: K/(2*(h+reaction_length)))
h_coarsening = grow(lambda t, h: K/(2*h) /
                    (1+(grain_ratio**3-1)*t/times[-1])**(1/3))
nodes, node_weights = np.polynomial.legendre.leggauss(20)
h_uneven = np.array([0.5*node_weights @ thickness(t, h0+spread*nodes)
                     for t in times])
effects = {}
for name, values in (("reaction", h_reaction), ("uneven layer", h_uneven),
                     ("coarsening", h_coarsening)):
    one, half = fit_layer(times, values), fit_layer(times, values, 0.5)
    effects[name] = (one[2], half[0]**2/half[1])
shifts = {name: abs(value[0]-0.5) for name, value in effects.items()}
assert max(shifts, key=shifts.get) == "coarsening"
assert effects["coarsening"][0] < 0.45

temperature = constants.convert_temperature(150, "Celsius", "Kelvin")
activation, offset, stress = 0.7, 2.0, 20.0
arrhenius = activation * constants.e / constants.k
oven_change = np.exp(arrhenius*(1/temperature-1/(temperature+offset))) - 1
mass_Ag, mass_Sn = 107.87, 118.71
density_Ag, density_IMC = 10.5, 9.9
volume_Ag = mass_Ag / density_Ag
volume_IMC = (3*mass_Ag+mass_Sn) / density_IMC
silver_per_layer = 3 * volume_Ag / volume_IMC
silver_used = silver_per_layer * (h_true[-1]-h0)
atomic_volume = volume_Ag * 1e-6 / constants.N_A
stress_change = np.exp(stress*1e6*atomic_volume
                       / (constants.k*temperature)) - 1
eps_rough = 0.02
diffusivity = K / (2*eps_rough*similarity_ratio(eps_rough))
relaxation = h0**2 / (np.pi**2*diffusivity)

print(f"Input h0 = {h0:.2f} um; K = {K:.4f} um^2/h")
print(f"K in SI = {K*1e-12/3600:.3e} m^2/s")
print(f"tau = {tau:.1f} h; log scatter sigma = {sigma:.3f}")
print("t (h), true h (um), synthetic h (um), local exponent")
for t, exact, measured in zip(times, h_true, data):
    print(f"{t:.0f}, {exact:.3f}, {measured:.3f}, {0.5*t/(t+tau):.3f}")
print(f"Noise-free log-log exponent, total h = {slope_total:.4f}")
print(f"Noise-free exponent, h-h0 = {slope_subtracted:.4f}")
print(f"Additive fit: h0 = {additive_h0:.3f} um")
print(f"Additive fit: K = {K_additive:.5f} um^2/h")
print("Noise-free log-log exponent for other initial layers:")
for initial in (0.0, 0.5, 1.0, 3.0):
    value = loglog_slope(t_aged, thickness(t_aged, initial))
    print(f"  h0 = {initial:.1f} um: {value:.4f}")
print(f"Noisy log-log exponent = {line[0]:.4f} +/- {line_sd:.4f}")
print(f"Log-log R^2 = {R2:.4f}; chi^2 = {line_error/sigma**2:.1f} (5 dof)")
print(f"Free fit n = {free[2]:.4f} +/- {n_sd:.4f}")
print(f"Free fit h0 = {free[0]:.3f} um; tau = {free[1]:.1f} h")
print(f"Free fit chi^2 = {free[3]/sigma**2:.2f} (5 dof)")
print(f"Fixed n=1/2: h0 = {fixed[0]:.3f} um; tau = {fixed[1]:.1f} h")
print(f"Fixed n=1/2: h0 sd = {fixed[0]*np.sqrt(cov_fixed[0,0]):.3f} um")
print(f"Fixed n=1/2: K = {K_fit:.5f} +/- {K_sd:.5f} um^2/h")
print(f"{trials} trials: log-log mean = {mc_line.mean():.4f}")
print(f"Trials: largest log-log exponent = {mc_line.max():.4f}")
print(f"Trials: median free n = {np.median(mc_n):.4f}")
print(f"Trials: n half-width = {n_halfwidth:.4f}; theory {n_sd_theory:.4f}")
print(f"Trials: ln K sd = {np.std(np.log(mc_K)):.4f}; "
      f"theory {logK_sd_theory:.4f}")
print(f"Local exponent 0.45 at {t45:.0f} h; 0.49 at {t49:.0f} h")
print(f"Moving-boundary test: eps = {eps_test:.2f}, "
      f"max h^2 error = {100*pde_error:.4f} %")
print(f"Assumed reaction length = {reaction_length:.1f} um")
print(f"Assumed h0 half-spread = {spread:.1f} um; grain ratio = {grain_ratio:.1f}")
for name, (n_effect, K_effect) in effects.items():
    print(f"{name}: free n = {n_effect:.4f}; K(n=1/2) = {K_effect:.5f} um^2/h")
print(f"Rough eps = {eps_rough:.2f}; K correction = "
      f"{100*(similarity_ratio(eps_rough)-1):.2f} %")
print(f"D = {diffusivity:.3f} um^2/h; initial relaxation = {relaxation:.2f} h")
print(f"T = {temperature:.2f} K; activation energy = {activation:.1f} eV")
print(f"Oven offset {offset:.1f} K changes K by {100*oven_change:.1f} %")
print(f"Stress {stress:.0f} MPa: K change scale = {100*stress_change:.1f} %")
print(f"Rough densities: Ag {density_Ag:.1f}, Ag3Sn {density_IMC:.1f} g/cm^3")
print(f"Ag used per layer thickness = {silver_per_layer:.3f} um/um")
print(f"Ag used during ageing = {silver_used:.2f} um")
print("success")
```

It prints:

```
Input h0 = 2.00 um; K = 0.0200 um^2/h
K in SI = 5.556e-18 m^2/s
tau = 200.0 h; log scatter sigma = 0.020
t (h), true h (um), synthetic h (um), local exponent
0, 2.000, 2.002, 0.000
25, 2.121, 2.116, 0.056
50, 2.236, 2.210, 0.100
100, 2.449, 2.549, 0.167
200, 2.828, 2.829, 0.250
400, 3.464, 3.384, 0.333
700, 4.243, 4.201, 0.389
1000, 4.899, 4.973, 0.417
Noise-free log-log exponent, total h = 0.2297
Noise-free exponent, h-h0 = 0.8603
Additive fit: h0 = 1.655 um
Additive fit: K = 0.00926 um^2/h
Noise-free log-log exponent for other initial layers:
  h0 = 0.0 um: 0.5000
  h0 = 0.5 um: 0.4516
  h0 = 1.0 um: 0.3652
  h0 = 3.0 um: 0.1503
Noisy log-log exponent = 0.2288 +/- 0.0250
Log-log R^2 = 0.9438; chi^2 = 88.2 (5 dof)
Free fit n = 0.5089 +/- 0.0546
Free fit h0 = 2.009 um; tau = 209.7 h
Free fit chi^2 = 6.37 (5 dof)
Fixed n=1/2: h0 = 2.007 um; tau = 202.1 h
Fixed n=1/2: h0 sd = 0.025 um
Fixed n=1/2: K = 0.01992 +/- 0.00062 um^2/h
1000 trials: log-log mean = 0.2296
Trials: largest log-log exponent = 0.2511
Trials: median free n = 0.5037
Trials: n half-width = 0.0523; theory 0.0523
Trials: ln K sd = 0.0290; theory 0.0309
Local exponent 0.45 at 1800 h; 0.49 at 9800 h
Moving-boundary test: eps = 0.05, max h^2 error = 0.0076 %
Assumed reaction length = 0.1 um
Assumed h0 half-spread = 1.0 um; grain ratio = 2.0
reaction: free n = 0.5081; K(n=1/2) = 0.01937 um^2/h
uneven layer: free n = 0.4815; K(n=1/2) = 0.02040 um^2/h
coarsening: free n = 0.3373; K(n=1/2) = 0.01375 um^2/h
Rough eps = 0.02; K correction = -0.66 %
D = 0.503 um^2/h; initial relaxation = 0.81 h
T = 423.15 K; activation energy = 0.7 eV
Oven offset 2.0 K changes K by 9.5 %
Stress 20 MPa: K change scale = 6.0 %
Rough densities: Ag 10.5, Ag3Sn 9.9 g/cm^3
Ag used per layer thickness = 0.690 um/um
Ag used during ageing = 2.00 um
success
```
